# Why weak-field Coulomb escape is linear but barrier lowering is square-root: a program that tests the result

```python
"""
Escape of a diffusing carrier from an attractive Coulomb centre in a field.
Result under test: the isotropic escape probability grows as 1 + b in weak
field, and for release near the centre the enhancement is 2 I1(x)/x, where
  r_c = e^2/(4 pi eps kT)  Onsager radius,   F = e E/(2 kT),
  b = F r_c,   x = sqrt(8 b) = Poole-Frenkel barrier lowering / kT.
The barrier formula exp(x) shares only the strong-field exponent.
The linear term comes from the far region: a finite absorbing sphere or a
network of other traps rounds it off. Tests use lengths in units of r_c.
"""
import numpy as np
import scipy.sparse as sp
from scipy.sparse.linalg import spsolve
from scipy.integrate import quad
from scipy.optimize import minimize_scalar
from scipy.special import gammainc, gammaln, iv, ive, kv
from scipy import constants as const

ORDERS = np.arange(1, 401)
COS_NODES, COS_WEIGHTS = np.polynomial.legendre.leggauss(40)


def scaled_escape(A, B):
    """exp(A) * Prob[Poisson(A) <= Poisson(B)], A = r_c/r, B = F(r+z)."""
    weights = np.exp(ORDERS * np.log(A) - gammaln(ORDERS + 1))
    return 1.0 + np.sum(weights * gammainc(ORDERS, B))


def mean_scaled_escape(r, F):
    """Angular mean of exp(1/r) * escape probability, with r_c = 1."""
    values = [scaled_escape(1 / r, F * r * (1 + c)) for c in COS_NODES]
    return 0.5 * np.dot(COS_WEIGHTS, values)


def onsager(x):
    return 2 * iv(1, x) / x


def averaged_barrier(x):
    return 0.5 + (1 + (x - 1) * np.exp(x)) / x**2


def solve_escape(F, R, lmax, kappa=0.0, n=1200, a=0.05):
    """Finite differences in ln r, Legendre series in angle, r_c = 1.
    Escape probability is 0 at r = a and 1 at r = R; kappa^2 is the
    rate of capture by other traps (counted as escape) over diffusivity."""
    s = np.linspace(np.log(a), np.log(R), n + 2)
    h = s[1] - s[0]
    r = np.exp(s[1:-1])
    one = np.ones(n)
    shape = (n, n + 2)
    D1 = sp.diags([-one / (2*h), one / (2*h)], [0, 2], shape=shape)
    D2 = sp.diags([one / h**2, -2*one / h**2, one / h**2], [0, 1, 2],
                  shape=shape)
    centre = sp.diags([one], [1], shape=shape)
    size = lmax + 1
    ell = np.arange(size)
    C = np.zeros((size, size))
    M = np.zeros((size, size))
    for l in range(size):
        if l < lmax:
            C[l + 1, l] = (l + 1) / (2*l + 1)
            M[l + 1, l] = -l * (l + 1) / (2*l + 1)
        if l > 0:
            C[l - 1, l] = l / (2*l + 1)
            M[l - 1, l] = l * (l + 1) / (2*l + 1)
    eye = sp.identity(size)
    radial = D2 + sp.diags(1 - 1/r) @ D1 - kappa**2 * sp.diags(r**2) @ centre
    full = (sp.kron(radial, eye)
            - sp.kron(centre, sp.diags(ell * (ell + 1.0)))
            + 2*F * sp.kron(sp.diags(r) @ D1, sp.csr_matrix(C))
            + 2*F * sp.kron(sp.diags(r) @ centre, sp.csr_matrix(M))).tocsc()
    known = np.zeros((n + 2) * size)
    known[(n + 1) * size] = 1.0
    rhs = -(full @ known)
    rhs[::size] -= kappa**2 * r**2
    phi = spsolve(full[:, size:-size].tocsc(), rhs)
    return r, phi.reshape(n, size)


# --- Exact escape law against the numerical solution of the equation ------
worst_pde = 0.0
for F, R, lmax in [(0.2, 40.0, 24), (1.0, 15.0, 30)]:
    r, phi = solve_escape(F, R, lmax)
    for target in (0.4, 1.0, 2.0):
        i = np.argmin(abs(r - target))
        A = 1 / r[i]
        signs = (-1.0) ** np.arange(lmax + 1)
        pairs = [(phi[i, 0], np.exp(-A) * mean_scaled_escape(r[i], F)),
                 (phi[i].sum(), np.exp(-A) * scaled_escape(A, 2*F*r[i])),
                 (phi[i] @ signs, np.exp(-A))]
        for numerical, formula in pairs:
            worst_pde = max(worst_pde, abs(numerical / formula - 1))
assert worst_pde < 2e-3      # second-order grid error

# --- The two equations into which the escape equation splits --------------
def P(A, B):
    return np.exp(-A) * scaled_escape(A, B)

A, B, d = 1.3, 0.7, 1e-3
PA = (P(A + d, B) - P(A - d, B)) / (2*d)
PB = (P(A, B + d) - P(A, B - d)) / (2*d)
PAA = (P(A + d, B) - 2*P(A, B) + P(A - d, B)) / d**2
PBB = (P(A, B + d) - 2*P(A, B) + P(A, B - d)) / d**2
PAB = (P(A+d, B+d) - P(A+d, B-d) - P(A-d, B+d) + P(A-d, B-d)) / (4*d*d)
assert abs(A*PAA - 2*B*PAB + (A - 2*B)*PA - B*PB) < 1e-5
assert abs(B*PBB + PB + A*PA + B*PB) < 1e-5

# --- Weak-field slope for any release distance; release near the centre ---
for distance in (0.3, 1.0, 3.0):
    slope = (mean_scaled_escape(distance, 1e-4) - 1) / 1e-4
    assert abs(slope - 1) < 2e-3
for b in (0.2, 1.0, 5.0):
    near = mean_scaled_escape(0.002, b)
    assert abs(near / onsager(np.sqrt(8*b)) - 1) < 0.02  # finite distance
b = 0.01
assert abs((onsager(np.sqrt(8*b)) - 1 - b) / b**2 - 1/3) < 1e-3

# --- Strong-field limit and slope of a Poole-Frenkel plot -----------------
x = 100.0
asymptote = x - 1.5*np.log(x) + 0.5*np.log(2/np.pi)
assert abs(np.log(onsager(x)) - asymptote) < 0.005
x = 5.0
plot_slope = (np.log(onsager(x + d)) - np.log(onsager(x - d))) / (2*d)
assert abs(plot_slope - iv(2, x) / iv(1, x)) < 1e-6

# --- Controls: one-dimensional diffusion and direction-averaged barrier ---
for x in (0.3, 2.0, 8.0):
    F = x**2 / 8
    resistance = quad(lambda t: np.exp(t - np.exp(-t) - 2*F*np.exp(t)),
                      -7, 9, limit=400, epsabs=1e-13)[0]
    assert abs(resistance * x / (4*kv(1, x)) - 1) < 1e-5
    forward = quad(lambda c: np.exp(x*np.sqrt(c)), 0, 1)[0]
    assert abs(0.5 + 0.5*forward - averaged_barrier(x)) < 1e-6 * forward
x = 0.01
assert abs(x / (4*kv(1, x)) / (x**2 / 4) - 1) < 1e-3
assert abs((averaged_barrier(x) - 1) / x - 1/3) < 2e-3
x = 100.0                     # sharp-saddle estimate of the resistance
F = x**2 / 8
saddle = np.sqrt(1 / (2*F))
sharp = np.sqrt(2*np.pi) * saddle / np.sqrt(x)
exact_scaled = quad(lambda y: np.exp(x - 1/y - 2*F*y),
                    saddle/3, 3*saddle, points=[saddle])[0]
assert abs(sharp / exact_scaled - 1) < 0.01

# --- Cause of the linear term: cut off the far region ---------------------
def sphere_mean(F, R, lmax, kappa=0.0):
    r, phi = solve_escape(F, R, lmax, kappa)
    return phi[np.argmin(abs(r - 0.5)), 0]

R = 100.0
base = sphere_mean(0.0, R, 10)
gain = {F: np.exp(1/R) * (sphere_mean(F, R, 10) / base - 1)
        for F in (0.002, 0.004, 0.02)}
sphere_ratio = gain[0.004] / gain[0.002]
assert 3.8 < sphere_ratio < 4.1            # quadratic, not linear
predicted = 0.02 / np.tanh(0.02*R) - 1/R
assert abs(gain[0.02] / predicted - 1) < 0.08   # next order in r_c/R
R, F, kappa = 2500.0, 0.002, 0.004
network = (np.exp(1/R) * sphere_mean(F, R, 24, kappa)
           / sphere_mean(0.0, R, 24) - 1)
assert abs(network / np.hypot(F, kappa) - 1) < 0.08  # next order in kappa

# --- Worked example: rough hafnia-like values; eV, nm, V/nm ---------------
eps_static, eps_optical, T = 20.0, 4.5, 300.0
film, gate_film, hop, release = 100.0, 5.0, 0.35, 0.5
mass, depth, breakdown = 0.2, 1.0, 4.0
kB = const.k / const.e
kT = kB * T
coulomb = const.e / (4*np.pi*const.epsilon_0) * 1e9      # eV nm
c_med = coulomb / eps_static
r_c = c_med / kT
fields = np.array([0.01, 0.02, 0.05, 0.1, 0.2, 0.5, 1.0, 2.0])  # MV/cm
E = 0.1 * fields
F = E / (2*kT)
b = F * r_c
x = np.sqrt(8*b)
r_s = np.sqrt(r_c / (2*F))

hartree = const.physical_constants["Hartree energy in eV"][0]
field_au = const.physical_constants["atomic unit of electric field"][0]
b_au = (E*1e9/field_au) / (2*eps_static*(kT/hartree)**2)
assert np.allclose(b_au, b, rtol=1e-6)
for j in (1, 6):              # saddle found by numerical maximisation
    top = minimize_scalar(lambda y: c_med/y + E[j]*y,
                          bounds=(0.1*r_s[j], 10*r_s[j]), method="bounded",
                          options={"xatol": 1e-9})
    assert abs(top.x / r_s[j] - 1) < 1e-4
    assert abs(top.fun / (x[j]*kT) - 1) < 1e-8

def tunnel_action(level, field, strength):
    """Twice the WKB integral at energy -level (eV), band mass `mass`."""
    root = np.sqrt(max(level**2 - 4*strength*field, 0.0))
    half, middle = root / (2*field), level / (2*field)
    n = 4000
    t = (np.arange(n) + 0.5) * np.pi / n
    z = middle - half*np.cos(t)
    integral = np.sum(half**2 * np.sin(t)**2 / np.sqrt(z)) * np.pi / n
    wave = np.sqrt(2*mass*const.m_e*const.e) / const.hbar * 1e-9
    return 2 * wave * np.sqrt(field) * integral

wave = np.sqrt(2*mass*const.m_e*const.e) / const.hbar * 1e-9
triangle = 4/3 * wave * depth**1.5 / 0.1
assert abs(tunnel_action(depth, 0.1, 1e-10) / triangle - 1) < 1e-3

def tunnel_gain(j):
    """Largest saving in the exponent from tunnelling below the saddle."""
    lowering = x[j]*kT
    below = np.linspace(0, depth - lowering, 400)
    return max(w/kT - tunnel_action(lowering + w, E[j], c_med)
               for w in below)

print("Inputs: rel. permittivity %.1f, T %.0f K, film %.0f nm"
      % (eps_static, T, film))
print("kT = %.5f eV" % kT)
print("Onsager radius = %.3f nm = %.2f angstrom" % (r_c, 10*r_c))
print("linear slope b/E = %.3f per MV/cm" % (b[0]/fields[0]))
print("field where b = 1: %.3f MV/cm" % (fields[0]/b[0]))
print("field where x = 1: %.4f MV/cm" % (fields[0]/(8*b[0])))
print("Enhancements over zero field (dimensionless):")
print("E(MV/cm)   b       x     Onsager   1+b    exp(x)  avg.barrier")
for j in range(len(E)):
    print("%5.2f  %7.4f %7.3f %9.4g %7.3f %9.4g %9.4g"
          % (fields[j], b[j], x[j], onsager(x[j]), 1 + b[j],
             np.exp(x[j]), averaged_barrier(x[j])))
print("E(MV/cm) saddle(nm) 1/F(nm) lowering(eV) width/saddle I2/I1")
for j in range(len(E)):
    print("%5.2f %9.3f %9.3f %9.4f %9.3f %9.3f"
          % (fields[j], r_s[j], 1/F[j], x[j]*kT, 1/np.sqrt(x[j]),
             ive(2, x[j])/ive(1, x[j])))
print("1D diffusion rate x/(4 K1), at 0.01 and 0.02 MV/cm: %.5f %.5f"
      % tuple(x[:2] / (4*kv(1, x[:2]))))
print("Tests: worst relative error of escape law %.1e" % worst_pde)
print("growth ratio on doubling weak field, finite sphere: %.3f"
      % sphere_ratio)
print("Neglected effects:")
rounded = b / np.tanh(F*film/2)
print("leading-order sphere+field excess, R = %.0f nm, 0.02 MV/cm: %.4f"
      % (film/2, rounded[1]))
print("zero-field factor, sphere in %.0f nm gate film: %.2f"
      % (gate_film, np.exp(2*r_c/gate_film)))
for density in (1e16, 1e18):
    kap = np.sqrt(4*np.pi*r_c*density*1e-21)
    print("traps %.0e cm^-3: capture length L = %.1f nm, trap+field excess at 0.02 MV/cm (rough unless r_c << L): %.4f"
          % (density, 1/kap, r_c*np.hypot(F[1], kap)))
print("optical permittivity %.1f: radius %.2f nm, slope %.2f per MV/cm"
      % (eps_optical, coulomb/eps_optical/kT,
         b[0]/fields[0]*eps_static/eps_optical))
print("slope at 400 K: %.3f per MV/cm" % (b[0]/fields[0]*(T/400)**2))
print("release at %.1f nm: zero-field escape probability %.5f"
      % (release, np.exp(-r_c/release)))
for j in (1, 6):
    print("  enhancement for that release at %.2f MV/cm: %.4f"
          % (fields[j], mean_scaled_escape(release/r_c, b[j])))
print("hop %.2f nm: hop/radius %.3f, hop/saddle at 2 MV/cm %.3f"
      % (hop, hop/r_c, hop/r_s[-1]))
print("field energy per hop / kT at 0.02 and 2 MV/cm: %.4f %.3f"
      % (E[1]*hop/kT, E[-1]*hop/kT))
print("tunnelling: band mass %.1f m_e, trap depth %.1f eV" % (mass, depth))
for j in (1, 3, 4, 5, 6, 7):
    print("  exponent saved at best single energy (not rate gain), %.2f MV/cm: %.2f"
          % (fields[j], tunnel_gain(j)))
print("top field / rough breakdown field (%.0f MV/cm): %.2f"
      % (breakdown, fields[-1]/breakdown))
print("OK")
```

Printed output:

```
Inputs: rel. permittivity 20.0, T 300 K, film 100 nm
kT = 0.02585 eV
Onsager radius = 2.785 nm = 27.85 angstrom
linear slope b/E = 5.386 per MV/cm
field where b = 1: 0.186 MV/cm
field where x = 1: 0.0232 MV/cm
Enhancements over zero field (dimensionless):
E(MV/cm)   b       x     Onsager   1+b    exp(x)  avg.barrier
 0.01   0.0539   0.656     1.055   1.054     1.928     1.284
 0.02   0.1077   0.928     1.112   1.108      2.53      1.45
 0.05   0.2693   1.468     1.295   1.269      4.34     1.906
 0.10   0.5386   2.076     1.645   1.539     7.971     2.722
 0.20   1.0773   2.936     2.542   2.077     18.83     4.846
 0.50   2.6932   4.642     7.549   3.693     103.7     18.08
 1.00   5.3865   6.564     31.62   6.386     709.4     92.13
 2.00  10.7729   9.284     290.8  11.773 1.076e+04      1035
E(MV/cm) saddle(nm) 1/F(nm) lowering(eV) width/saddle I2/I1
 0.01     8.485    51.704    0.0170     1.234     0.161
 0.02     6.000    25.852    0.0240     1.038     0.224
 0.05     3.795    10.341    0.0379     0.825     0.338
 0.10     2.683     5.170    0.0537     0.694     0.445
 0.20     1.897     2.585    0.0759     0.584     0.561
 0.50     1.200     1.034    0.1200     0.464     0.700
 1.00     0.849     0.517    0.1697     0.390     0.782
 2.00     0.600     0.259    0.2400     0.328     0.843
1D diffusion rate x/(4 K1), at 0.01 and 0.02 MV/cm: 0.14261 0.34063
Tests: worst relative error of escape law 1.6e-05
growth ratio on doubling weak field, finite sphere: 3.969
Neglected effects:
leading-order sphere+field excess, R = 50 nm, 0.02 MV/cm: 0.1123
zero-field factor, sphere in 5 nm gate film: 3.05
traps 1e+16 cm^-3: capture length L = 53.5 nm, trap+field excess at 0.02 MV/cm (rough unless r_c << L): 0.1197
traps 1e+18 cm^-3: capture length L = 5.3 nm, trap+field excess at 0.02 MV/cm (rough unless r_c << L): 0.5320
optical permittivity 4.5: radius 12.38 nm, slope 23.94 per MV/cm
slope at 400 K: 3.030 per MV/cm
release at 0.5 nm: zero-field escape probability 0.00381
  enhancement for that release at 0.02 MV/cm: 1.1102
  enhancement for that release at 1.00 MV/cm: 13.0192
hop 0.35 nm: hop/radius 0.126, hop/saddle at 2 MV/cm 0.583
field energy per hop / kT at 0.02 and 2 MV/cm: 0.0271 2.708
tunnelling: band mass 0.2 m_e, trap depth 1.0 eV
  exponent saved at best single energy (not rate gain), 0.02 MV/cm: 0.00
  exponent saved at best single energy (not rate gain), 0.10 MV/cm: 0.00
  exponent saved at best single energy (not rate gain), 0.20 MV/cm: 0.00
  exponent saved at best single energy (not rate gain), 0.50 MV/cm: 0.05
  exponent saved at best single energy (not rate gain), 1.00 MV/cm: 4.20
  exponent saved at best single energy (not rate gain), 2.00 MV/cm: 15.45
top field / rough breakdown field (4 MV/cm): 0.50
OK
```
